**Finite-step errors in polarisation resistance**

For a corroding electrode with Tafel partial currents, the program compares the resistance from a step +h, a step −h and their symmetric difference with the true value Rp, the inverse slope of the net current at the rest potential. The predicted ratios to Rp are 1/(S + D), 1/(S − D) and 1/S, where S and D are the odd and even parts of the current at step h, divided by the current that the tangent at rest would give. The program asserts these ratios against simulated readings for 25 pairs of Tafel slopes and three step sizes, with the rest potential found by root search and Rp by a finite difference. It also asserts the small-step coefficients at high precision, and the order of the errors for steps from 0.5 to 150 mV at slopes of 60 and 120 mV per decade. One assertion says that the arithmetic mean of the two one-sided resistances has a smaller leading error than the symmetric difference; for equal slopes the two leading errors coincide, so that case carries no weight. For 10 mV steps, with the anodic slope 60 and the cathodic slope 120 mV per decade, the output shows errors of −10.4 %, +8.6 % and −1.8 %. It also shows that a single cathodic step becomes the closer one beyond 34 mV, and that a 1 mV shift of the rest potential changes the anodic one-step result by about 10 percentage points.

## Numerical check

```python
# Result under test: for a corroding electrode with Tafel partial currents,
#   R(+h)/Rp = 1/(S+D), R(-h)/Rp = 1/(S-D), R_symmetric/Rp = 1/S,
#   S = (sinh(a h)+sinh(c h))/((a+c)h), D = (cosh(a h)-cosh(c h))/((a+c)h).
# a, c = ln(10)/Tafel slope (anodic, cathodic); h = step size in mV;
# Rp = inverse slope of the net current at the rest potential.
# Potentials in mV, current densities in uA/cm2, resistances in ohm cm2.
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.constants import physical_constants, R as GAS, zero_Celsius

FARADAY = physical_constants["Faraday constant"][0]
LN10 = np.log(10.0)
BA, BC, STEP = 60.0, 120.0, 10.0
E_IRON, E_HYDROGEN = -500.0, 0.0
I0_IRON, I0_HYDROGEN = 0.01, 1.0


def anodic(E, ba):
    return I0_IRON * 10 ** ((E - E_IRON) / ba)


def net(E, ba=BA, bc=BC):
    return anodic(E, ba) - I0_HYDROGEN * 10 ** (-(E - E_HYDROGEN) / bc)


def rest_potential(ba=BA, bc=BC):
    return brentq(net, E_IRON, E_HYDROGEN, args=(ba, bc), xtol=1e-12)


def slope_resistance(ba=BA, bc=BC):
    E, d = rest_potential(ba, bc), 0.01
    return 1000 * 2 * d / (net(E + d, ba, bc) - net(E - d, ba, bc))


def readings(h, ba=BA, bc=BC):
    """Resistances from simulated readings: anodic, cathodic, symmetric."""
    E = rest_potential(ba, bc)
    up, down = net(E + h, ba, bc), net(E - h, ba, bc)
    return np.array([1000 * h / up, -1000 * h / down,
                     2000 * h / (up - down)])


def formula_ratios(h, ba=BA, bc=BC):
    a, c = LN10 / ba, LN10 / bc
    S = (np.sinh(a * h) + np.sinh(c * h)) / ((a + c) * h)
    D = (np.cosh(a * h) - np.cosh(c * h)) / ((a + c) * h)
    return np.array([1 / (S + D), 1 / (S - D), 1 / S])


def stern_geary(ba, bc):
    return ba * bc / (LN10 * (ba + bc))


# Rest potential, slope resistance and readings for many slope pairs
for ba in (40.0, 60.0, 90.0, 120.0, 200.0):
    for bc in (40.0, 60.0, 90.0, 120.0, 200.0):
        E = rest_potential(ba, bc)
        E_formula = ((np.log10(I0_HYDROGEN / I0_IRON) + E_IRON / ba
                      + E_HYDROGEN / bc) / (1 / ba + 1 / bc))
        assert abs(E - E_formula) < 1e-8
        rp = slope_resistance(ba, bc)
        assert abs(rp * anodic(E, ba) / 1000 / stern_geary(ba, bc) - 1) < 1e-6
        for h in (2.0, 10.0, 30.0):
            measured = readings(h, ba, bc) / rp
            assert np.allclose(measured, formula_ratios(h, ba, bc), rtol=2e-6)
            assert measured[2] < 1
            if ba == bc:
                assert np.allclose(measured, measured[2], rtol=1e-8)

# Exchange of the slopes exchanges the one-sided errors
normal = readings(STEP) / slope_resistance()
swapped = readings(STEP, BC, BA) / slope_resistance(BC, BA)
assert np.allclose(swapped, normal[[1, 0, 2]], rtol=1e-6)

# Small-step coefficients from the exponential current at high precision
mp.mp.dps = 50
for ba, bc in ((60, 120), (120, 60), (40, 200), (90, 90)):
    a, c, h = mp.log(10) / ba, mp.log(10) / bc, mp.mpf("1e-8")
    up = mp.exp(a * h) - mp.exp(-c * h)
    down = mp.exp(-a * h) - mp.exp(c * h)
    r_up, r_down = (a + c) * h / up, -(a + c) * h / down
    r_sym = 2 * (a + c) * h / (up - down)
    p, q = (a - c) / 2, (a * a - a * c + c * c) / 6
    assert abs((r_up - 1 + p * h) / h**2 - (p * p - q)) < 1e-10
    assert abs((r_down - 1 - p * h) / h**2 - (p * p - q)) < 1e-10
    assert abs((r_sym - 1) / h**2 + q) < 1e-10
    mean_coefficient = ((r_up + r_down) / 2 - 1) / h**2
    assert abs(mean_coefficient - (a * a - 4 * a * c + c * c) / 12) < 1e-10
    assert abs(mean_coefficient) < q

# Step size beyond which a single cathodic step beats the difference
def advantage(h):
    r = formula_ratios(h)
    return abs(r[1] - 1) - abs(r[2] - 1)


crossover = brentq(advantage, 15, 45)
cathodic_zero = brentq(lambda h: formula_ratios(h)[1] - 1, 60, 120)
rp = slope_resistance()
for h in np.arange(0.5, 150.1, 0.5):
    err = np.abs(readings(h) / rp - 1)
    assert (err[2] < err[1]) == (h < crossover)
    assert err[0] > err[2]

# Worked example
E_rest = rest_potential()
i_corr = anodic(E_rest, BA)
B = stern_geary(BA, BC)
R_all = readings(STEP)
err = 100 * (R_all / rp - 1)
i_est = 1000 * B / R_all
a, c = LN10 / BA, LN10 / BC
p, q = (a - c) / 2, (a * a - a * c + c * c) / 6
names = ("anodic step", "cathodic step", "symmetric")
MOLAR_MASS, DENSITY, YEAR = 55.845, 7.87, 365.25 * 86400
to_mm_year = 1e-6 * MOLAR_MASS / (2 * FARADAY * DENSITY) * YEAR * 10

print(f"Tafel slopes anodic, cathodic: {BA:.0f}, {BC:.0f} mV/decade")
print(f"step size: {STEP:.0f} mV")
print(f"reversible potentials Fe, H: {E_IRON:.0f}, {E_HYDROGEN:.0f} mV")
print(f"exchange currents Fe, H: {I0_IRON}, {I0_HYDROGEN} uA/cm2")
print(f"a, c: {a:.6f}, {c:.6f} per mV")
print(f"a*h, c*h: {a*STEP:.5f}, {c*STEP:.5f} (no unit)")
print(f"rest potential: {E_rest:.2f} mV")
print(f"corrosion current: {i_corr:.2f} uA/cm2")
print(f"B: {B:.3f} mV")
print(f"true Rp: {rp:.2f} ohm cm2")
print(f"current at +10 mV: {net(E_rest+STEP):.2f} uA/cm2")
print(f"current at -10 mV: {net(E_rest-STEP):.2f} uA/cm2")
ratios = formula_ratios(STEP)
S = 1 / ratios[2]
print(f"S, D: {S:.5f}, {1/ratios[0]-S:.5f} (no unit)")
for k, name in enumerate(names):
    print(f"{name}: R = {R_all[k]:.2f} ohm cm2, error {err[k]:+.2f} %")
for k, name in enumerate(names):
    print(f"{name}: inferred icorr {i_est[k]:.2f} uA/cm2, "
          f"error {100*(i_est[k]/i_corr-1):+.2f} %")
print(f"true corrosion rate: {i_corr*to_mm_year:.3f} mm/year")
for k, name in enumerate(names):
    print(f"{name}: inferred rate {i_est[k]*to_mm_year:.3f} mm/year")
print(f"p*h: {100*p*STEP:.2f} %")
print(f"q*h^2: {100*q*STEP**2:.2f} %")
print(f"(p^2-q)*h^2: {100*(p*p-q)*STEP**2:.2f} %")
mean_error = 100 * ((R_all[0] + R_all[1]) / 2 / rp - 1)
print(f"arithmetic mean of one-sided R: error {mean_error:+.2f} %")
print(f"crossover, cathodic step vs symmetric: {crossover:.1f} mV")
print(f"cathodic step error crosses zero at: {cathodic_zero:.1f} mV")

# Effects left out of the model, sized for the same electrode
print("neglected effects, rough inputs:")
for shift in (-1.0, 1.0):
    up = net(E_rest + STEP - shift)
    down = net(E_rest - STEP - shift)
    one = 100 * (1000 * STEP / up / rp - 1)
    both = 100 * (2000 * STEP / (up - down) / rp - 1)
    between = 100 * (2000 * STEP / (net(E_rest + STEP) - down) / rp - 1)
    print(f"rest potential shifted {shift:+.0f} mV before readings: "
          f"anodic {one:+.2f} %, symmetric {both:+.2f} %")
    print(f"shifted {shift:+.0f} mV between readings: "
          f"symmetric {between:+.2f} %")

R_SOLUTION = 1.0


def current_with_drop(applied):
    low, high = sorted((0.0, applied))
    eta = brentq(lambda x: x + R_SOLUTION * net(E_rest + x) / 1000 - applied,
                 low, high, xtol=1e-12)
    return net(E_rest + eta)


up, down = current_with_drop(STEP), current_with_drop(-STEP)
drop_one = 100 * (1000 * STEP / up / rp - 1)
drop_sym = 100 * (2000 * STEP / (up - down) / rp - 1)
share = 100 * R_SOLUTION / rp
assert abs(drop_one - err[0] - share) < 0.2
assert abs(drop_sym - err[2] - share) < 0.2
print(f"solution resistance {R_SOLUTION:.0f} ohm cm2, share of Rp: "
      f"{share:.2f} %")
print(f"errors with ohmic drop: anodic {drop_one:+.2f} %, "
      f"symmetric {drop_sym:+.2f} %")
B_wrong = stern_geary(BA + 10, BC)
print(f"anodic slope taken 10 mV/decade too high: "
      f"icorr {100*(B_wrong/B-1):+.2f} %")
T_ROOM, T_HOT = zero_Celsius + 25, zero_Celsius + 60
hot = 100 * (formula_ratios(STEP, BA*T_HOT/T_ROOM, BC*T_HOT/T_ROOM) - 1)
print(f"at 60 C: slopes {BA*T_HOT/T_ROOM:.1f}, {BC*T_HOT/T_ROOM:.1f} "
      f"mV/decade")
print(f"at 60 C: errors anodic {hot[0]:+.2f} %, cathodic {hot[1]:+.2f} %, "
      f"symmetric {hot[2]:+.2f} %")
D_PROTON, C_PROTON, LAYER = 9e-5, 1e-3, 0.02
i_limit = 1e6 * FARADAY * D_PROTON * C_PROTON / LAYER
print(f"proton limiting current: {i_limit/1000:.0f} mA/cm2; "
      f"icorr share {100*i_corr/i_limit:.3f} %")
distance = min(E_rest - E_IRON, E_HYDROGEN - E_rest) / 1000
reverse = np.exp(-2 * FARADAY * distance / (GAS * T_ROOM))
print(f"largest reverse/forward rate ratio: {reverse:.1e} (no unit)")
CAPACITANCE = 50.0
tau = CAPACITANCE * R_SOLUTION * rp / (R_SOLUTION + rp)
print(f"charging time at {CAPACITANCE:.0f} uF/cm2: {tau:.1f} microseconds")
print("finished without a failed check")
```

Running it gives:

```
Tafel slopes anodic, cathodic: 60, 120 mV/decade
step size: 10 mV
reversible potentials Fe, H: -500, 0 mV
exchange currents Fe, H: 0.01, 1.0 uA/cm2
a, c: 0.038376, 0.019188 per mV
a*h, c*h: 0.38376, 0.19188 (no unit)
rest potential: -253.33 mV
corrosion current: 129.15 uA/cm2
B: 17.372 mV
true Rp: 134.50 ohm cm2
current at +10 mV: 82.97 uA/cm2
current at -10 mV: -68.48 uA/cm2
S, D: 1.01853, 0.09742 (no unit)
anodic step: R = 120.53 ohm cm2, error -10.39 %
cathodic step: R = 146.02 ohm cm2, error +8.56 %
symmetric: R = 132.06 ohm cm2, error -1.82 %
anodic step: inferred icorr 144.13 uA/cm2, error +11.60 %
cathodic step: inferred icorr 118.97 uA/cm2, error -7.89 %
symmetric: inferred icorr 131.55 uA/cm2, error +1.85 %
true corrosion rate: 1.499 mm/year
anodic step: inferred rate 1.673 mm/year
cathodic step: inferred rate 1.381 mm/year
symmetric: inferred rate 1.527 mm/year
p*h: 9.59 %
q*h^2: 1.84 %
(p^2-q)*h^2: -0.92 %
arithmetic mean of one-sided R: error -0.91 %
crossover, cathodic step vs symmetric: 34.0 mV
cathodic step error crosses zero at: 80.3 mV
neglected effects, rough inputs:
rest potential shifted -1 mV before readings: anodic -19.55 %, symmetric -3.74 %
shifted -1 mV between readings: symmetric +2.52 %
rest potential shifted +1 mV before readings: anodic +0.79 %, symmetric +0.07 %
shifted +1 mV between readings: symmetric -5.77 %
solution resistance 1 ohm cm2, share of Rp: 0.74 %
errors with ohmic drop: anodic -9.56 %, symmetric -1.04 %
anodic slope taken 10 mV/decade too high: icorr +10.53 %
at 60 C: slopes 67.0, 134.1 mV/decade
at 60 C: errors anodic -9.23 %, cathodic +7.77 %, symmetric -1.46 %
proton limiting current: 434 mA/cm2; icorr share 0.030 %
largest reverse/forward rate ratio: 4.6e-09 (no unit)
charging time at 50 uF/cm2: 49.6 microseconds
finished without a failed check
```
